# Energy scale of plasma-polymer deposition from two mass yields: verification in Python

```python
"""
Result under test: if the plasma-polymer mass yield obeys
    Y = G exp(-Ea/E)
and Y rises by a factor e when E goes from 5 to 10 eV, then Ea = 10 eV.
Y  : film mass deposited per mass of monomer fed
E  : energy given to the gas per monomer molecule fed (eV)
Ea : energy scale of the law (eV);  G : constant prefactor
The program also tests a random-sharing model of the law, the behaviour
of the deposition rate, rival laws, error propagation and the size of
the main neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import poisson

rng = np.random.default_rng(12345)
E1, E2 = 5.0, 10.0                 # eV per molecule
yield_ratio = np.e                 # given rise of the yield


def relative_yield(energy, scale):
    return np.exp(-scale / energy)


def scale_from_ratio(ratio, low, high):
    return np.log(ratio) * low * high / (high - low)


def solve_scale(ratio, low, high, survive_low=1.0, survive_high=1.0):
    """Find Ea by root search on the forward model."""
    def mismatch(scale):
        top = survive_high * relative_yield(high, scale)
        bottom = survive_low * relative_yield(low, scale)
        return top / bottom - ratio
    return brentq(mismatch, 0.0, 100.0, xtol=1e-12)


# Main result: root search against the closed formula
Ea = scale_from_ratio(yield_ratio, E1, E2)
Ea_root = solve_scale(yield_ratio, E1, E2)
assert abs(Ea_root - Ea) < 1e-8
assert abs(Ea_root - 10.0) < 1e-8
for ratio, low, high in [(1.7, 3.0, 11.0), (4.0, 6.0, 9.0)]:
    assert abs(solve_scale(ratio, low, high)
               - scale_from_ratio(ratio, low, high)) < 1e-8

# Random sharing of a fixed total energy among many molecules
molecules = 1_000_000
shared_fraction = {}
for energy in (E1, E2):
    total = molecules * energy
    cuts = np.sort(rng.uniform(0.0, total, molecules - 1))
    shares = np.diff(np.concatenate(([0.0], cuts, [total])))
    shared_fraction[energy] = np.mean(shares > Ea)
    # sampling error is below 0.0005
    assert abs(shared_fraction[energy]
               - relative_yield(energy, Ea)) < 0.002

# The same sharing among only five molecules: finite-number formula
few, trials = 5, 400_000
cuts = np.sort(rng.uniform(0.0, few * E1, (trials, few - 1)), axis=1)
few_sampled = np.mean(cuts[:, 2] - cuts[:, 1] > Ea)
few_formula = (1.0 - Ea / (few * E1)) ** (few - 1)
assert abs(few_sampled - few_formula) < 0.003

# Local slope d ln Y / d ln E by central differences
slopes = {}
step = 1e-4
for energy in (E1, E2):
    up = relative_yield(energy * np.exp(step), Ea)
    down = relative_yield(energy * np.exp(-step), Ea)
    slopes[energy] = np.log(up / down) / (2 * step)
    assert abs(slopes[energy] - Ea / energy) < 1e-6

# Worked example: round model parameters
flow = 10.0                        # sccm
molar_mass = 100.0                 # g/mol
film_density = 2.0                 # g/cm3
coated_area = 1000.0               # cm2
yield_high = 0.20                  # film mass / fed mass at E2
per_sccm = const.atm * 1e-6 / (const.k * 273.15) / 60.0


def energy_per_molecule(power, flow_sccm):
    return power / (const.e * flow_sccm * per_sccm)


def growth_rate(mass_yield, flow_sccm):
    grams = flow_sccm * per_sccm * molar_mass / const.N_A * mass_yield
    return grams / (film_density * coated_area) * 1e7 * 60.0


power1 = E1 * const.e * flow * per_sccm
power2 = E2 * const.e * flow * per_sccm
prefactor = yield_high / relative_yield(E2, Ea)
yield_low = prefactor * relative_yield(E1, Ea)
assert prefactor < 1.0             # film mass cannot exceed fed mass
rate1 = growth_rate(yield_low, flow)
rate2 = growth_rate(yield_high, flow)


def rate_at_power1(flow_sccm):
    energy = energy_per_molecule(power1, flow_sccm)
    return growth_rate(prefactor * relative_yield(energy, Ea), flow_sccm)


rate_half_flow = rate_at_power1(flow / 2)
assert abs(rate2 / rate1 - np.e) < 1e-10
assert abs(rate_half_flow / rate1 - np.e / 2) < 1e-10
best = minimize_scalar(lambda f: -rate_at_power1(f), bounds=(0.5, 50.0),
                       method="bounded", options={"xatol": 1e-8})
best_energy = energy_per_molecule(power1, best.x)
assert abs(best_energy - Ea) < 1e-3

# One-hit activation cannot give a factor e when energy is doubled
mean_hits = np.logspace(-3, 1, 400)
hit_ratio = poisson.sf(0, 2 * mean_hits) / poisson.sf(0, mean_hits)
assert np.allclose(hit_ratio, 1 + np.exp(-mean_hits), rtol=1e-9)
assert hit_ratio.max() < 2.0 < yield_ratio

# A power law through the same two points, and a third point
exponent = np.log(yield_ratio) / np.log(E2 / E1)
assert abs(exponent - 1 / np.log(2)) < 1e-12
E3 = 20.0
third_exponential = relative_yield(E3, Ea) / relative_yield(E2, Ea)
third_power = (E3 / E2) ** exponent
assert abs(third_exponential - np.exp(0.5)) < 1e-10
assert abs(third_power - np.e) < 1e-10

# Error propagation: linear formula against random sampling
yield_error, energy_error = 0.05, 0.02
linear_error = Ea * np.sqrt(
    2 * yield_error**2
    + energy_error**2 * (E1**2 + E2**2) / (E2 - E1)**2)
noise = rng.standard_normal((4, 400_000))
noisy_ratio = (yield_ratio * (1 + yield_error * noise[0])
               / (1 + yield_error * noise[1]))
sampled_scales = scale_from_ratio(noisy_ratio,
                                  E1 * (1 + energy_error * noise[2]),
                                  E2 * (1 + energy_error * noise[3]))
sampled_error = np.std(sampled_scales)
# the linear formula omits second-order terms of about one percent
assert abs(sampled_error / linear_error - 1) < 0.03

# Neglected effects, with rough assumed inputs
absorbed1, absorbed2 = 0.60, 0.70  # absorbed part of generator power
etch1, etch2 = 0.05, 0.20          # part of film lost by etching
surface1, surface2 = 300.0, 320.0  # substrate temperature, K
adsorption = 0.10                  # eV, sets loss of sticking with heat
kelvin_to_ev = const.k / const.e
sticking = np.exp(adsorption / kelvin_to_ev
                  * (1 / surface2 - 1 / surface1))
cases = {
    "constant absorption": (absorbed1, absorbed1, 1.0, 1.0),
    "changing absorption": (absorbed1, absorbed2, 1.0, 1.0),
    "etching only": (1.0, 1.0, 1 - etch1, 1 - etch2),
    "warming only": (1.0, 1.0, 1.0, sticking),
    "all three together": (absorbed1, absorbed2, 1 - etch1,
                           (1 - etch2) * sticking),
}
corrected = {}
for name, (a1, a2, s1, s2) in cases.items():
    corrected[name] = solve_scale(yield_ratio, a1 * E1, a2 * E2, s1, s2)
    closed = ((np.log(yield_ratio) + np.log(s1 / s2))
              / (1 / (a1 * E1) - 1 / (a2 * E2)))
    assert abs(corrected[name] - closed) < 1e-8

thermal = kelvin_to_ev * surface1

print(f"Energy per molecule, settings 1 and 2: {E1:.1f}, {E2:.1f} eV")
print(f"Given yield ratio: {yield_ratio:.4f}")
print(f"Ea from closed formula: {Ea:.4f} eV")
print(f"Ea from root search: {Ea_root:.4f} eV")
print(f"exp(-Ea/E) at 5 eV: {relative_yield(E1, Ea):.4f}")
print(f"exp(-Ea/E) at 10 eV: {relative_yield(E2, Ea):.4f}")
print(f"Random sharing, fraction above Ea, 5 eV: "
      f"{shared_fraction[E1]:.4f}")
print(f"Random sharing, fraction above Ea, 10 eV: "
      f"{shared_fraction[E2]:.4f}")
print(f"Five molecules at 5 eV, sampled: {few_sampled:.4f}")
print(f"Five molecules at 5 eV, formula: {few_formula:.4f}")
print(f"Slope dlnY/dlnE at 5 eV: {slopes[E1]:.3f}")
print(f"Slope dlnY/dlnE at 10 eV: {slopes[E2]:.3f}")
print(f"Thermal energy kT at {surface1:.0f} K: {thermal:.4f} eV")
print(f"Ea/kT at {surface1:.0f} K: {Ea / thermal:.0f}")
print(f"Monomer flow: {flow:.1f} sccm")
print(f"Molecules per second in 1 sccm: {per_sccm:.4e} 1/s")
print(f"Molecules fed per second: {flow * per_sccm:.4e} 1/s")
print(f"Monomer molar mass: {molar_mass:.0f} g/mol")
print(f"Film density: {film_density:.1f} g/cm3")
print(f"Coated area: {coated_area:.0f} cm2")
print(f"Absorbed power at 5 eV: {power1:.3f} W")
print(f"Absorbed power at 10 eV: {power2:.3f} W")
print(f"Mass yield at 10 eV (chosen): {yield_high:.4f}")
print(f"Mass yield at 5 eV: {yield_low:.4f}")
print(f"Prefactor G: {prefactor:.4f}")
print(f"Growth rate, 5 eV, full flow: {rate1:.2f} nm/min")
print(f"Growth rate, 10 eV, full flow: {rate2:.2f} nm/min")
print(f"Growth rate, 10 eV, half flow: {rate_half_flow:.2f} nm/min")
print(f"Rate ratio at fixed flow: {rate2 / rate1:.4f}")
print(f"Rate ratio at fixed power: {rate_half_flow / rate1:.4f}")
print(f"Flow of peak rate at the lower power: {best.x:.3f} sccm")
print(f"Energy per molecule at that peak: {best_energy:.3f} eV")
print(f"One-hit law, largest ratio in scan: {hit_ratio.max():.4f}")
print(f"Power-law exponent through both points: {exponent:.4f}")
print(f"Yield ratio 10 to 20 eV, exponential: {third_exponential:.4f}")
print(f"Yield ratio 10 to 20 eV, power law: {third_power:.4f}")
print(f"Relative error of each yield: {100 * yield_error:.0f} %")
print(f"Relative error of each energy: {100 * energy_error:.0f} %")
print(f"Error of Ea, linear formula: {linear_error:.2f} eV")
print(f"Error of Ea, random sampling: {sampled_error:.2f} eV")
print(f"Assumed absorbed fractions: {absorbed1:.2f}, {absorbed2:.2f}")
print(f"Assumed etched fractions: {etch1:.2f}, {etch2:.2f}")
print(f"Assumed substrate temperatures: {surface1:.0f}, "
      f"{surface2:.0f} K")
print(f"Assumed adsorption energy: {adsorption:.2f} eV")
print(f"Sticking at setting 2 relative to 1: {sticking:.4f}")
for name, value in corrected.items():
    print(f"Ea with {name}: {value:.2f} eV")
print("no test failed")
```

Running it gives:

```
Energy per molecule, settings 1 and 2: 5.0, 10.0 eV
Given yield ratio: 2.7183
Ea from closed formula: 10.0000 eV
Ea from root search: 10.0000 eV
exp(-Ea/E) at 5 eV: 0.1353
exp(-Ea/E) at 10 eV: 0.3679
Random sharing, fraction above Ea, 5 eV: 0.1353
Random sharing, fraction above Ea, 10 eV: 0.3675
Five molecules at 5 eV, sampled: 0.1308
Five molecules at 5 eV, formula: 0.1296
Slope dlnY/dlnE at 5 eV: 2.000
Slope dlnY/dlnE at 10 eV: 1.000
Thermal energy kT at 300 K: 0.0259 eV
Ea/kT at 300 K: 387
Monomer flow: 10.0 sccm
Molecules per second in 1 sccm: 4.4780e+17 1/s
Molecules fed per second: 4.4780e+18 1/s
Monomer molar mass: 100 g/mol
Film density: 2.0 g/cm3
Coated area: 1000 cm2
Absorbed power at 5 eV: 3.587 W
Absorbed power at 10 eV: 7.174 W
Mass yield at 10 eV (chosen): 0.2000
Mass yield at 5 eV: 0.0736
Prefactor G: 0.5437
Growth rate, 5 eV, full flow: 16.41 nm/min
Growth rate, 10 eV, full flow: 44.62 nm/min
Growth rate, 10 eV, half flow: 22.31 nm/min
Rate ratio at fixed flow: 2.7183
Rate ratio at fixed power: 1.3591
Flow of peak rate at the lower power: 5.000 sccm
Energy per molecule at that peak: 10.000 eV
One-hit law, largest ratio in scan: 1.9990
Power-law exponent through both points: 1.4427
Yield ratio 10 to 20 eV, exponential: 1.6487
Yield ratio 10 to 20 eV, power law: 2.7183
Relative error of each yield: 5 %
Relative error of each energy: 2 %
Error of Ea, linear formula: 0.84 eV
Error of Ea, random sampling: 0.84 eV
Assumed absorbed fractions: 0.60, 0.70
Assumed etched fractions: 0.05, 0.20
Assumed substrate temperatures: 300, 320 K
Assumed adsorption energy: 0.10 eV
Sticking at setting 2 relative to 1: 0.7852
Ea with constant absorption: 6.00 eV
Ea with changing absorption: 5.25 eV
Ea with etching only: 11.72 eV
Ea with warming only: 12.42 eV
Ea with all three together: 7.42 eV
no test failed
```
